# Polarization of wurtzite AlN relative to its layered hexagonal reference: verification in Python

```python
# Result under test: wurtzite polarization relative to the flat layered
# hexagonal crystal at the same lattice constants, in atomic units:
#     P = 4 Z (u_ref - u_wz) / (sqrt(3) a^2),   along +z.
# a, c: lattice constants; u: axial N height above Al divided by c;
# Z: path-averaged axial Born charge (+Z on Al, -Z on N).
# A tight-binding crystal (Al s, N p orbitals) tests the polarization theory:
# Berry phases on one side, Born charges from adiabatic current on the other.
# That model is a test case, not a first-principles description of AlN.
import itertools
import numpy as np
from scipy import constants as const

a, c = 3.11, 4.98              # angstrom, rough typical AlN values
u_wz, u_ref, Z = 0.38, 0.50, 2.6
du = u_ref - u_wz
ANG = const.angstrom
E = const.e
BOHR = const.physical_constants["Bohr radius"][0]
TO_UC = 100.0                  # C/m^2 to microcoulomb/cm^2


def lattice(a_len, c_len):
    return np.array([[a_len, 0, 0],
                     [-a_len / 2, np.sqrt(3) * a_len / 2, 0],
                     [0, 0, c_len]])


def sites(u):
    al = np.array([[1/3, 2/3, 0.0], [2/3, 1/3, 0.5]])
    n = np.array([[1/3, 2/3, u], [2/3, 1/3, u + 0.5]])
    return al, n


def polarization(charge, delta_u, a_len):
    """Closed formula, evaluated in atomic units, returned in C/m^2."""
    a_bohr = a_len * ANG / BOHR
    return 4 * charge * delta_u / (np.sqrt(3) * a_bohr**2) * E / BOHR**2


# ---- Geometry, symmetry and explicit dipole sum ----
images = np.array(list(itertools.product(range(-3, 4), repeat=3)))


def neighbour_distances(u):
    al, n = sites(u)
    vectors = (n[None, :, :] + images[:, None, :] - al[0]) @ lattice(a, c)
    return np.sort(np.linalg.norm(vectors, axis=2).ravel())[:5]


def has_inversion(u):
    al, n = sites(u)
    for partner in al:
        good = True
        for species in (al, n):
            for atom in species:
                diff = al[0] + partner - atom - species
                diff -= np.round(diff)
                good &= bool(np.any(np.all(np.abs(diff) < 1e-9, axis=1)))
        if good:
            return True
    return False


for u in (u_wz, u_ref):
    basal = np.sqrt(a**2 / 3 + (0.5 - u)**2 * c**2)
    expected = np.sort([u * c, (1 - u) * c, basal, basal, basal])
    assert np.allclose(neighbour_distances(u), expected, atol=1e-10)
assert has_inversion(u_ref) and not has_inversion(u_wz)

volume = np.linalg.det(lattice(a, c))
P = polarization(Z, du, a)
al_ref, n_ref = sites(u_ref)
al_wz, n_wz = sites(u_wz)
for al_share in (0.0, 0.35):   # part of the relative motion made by Al
    shift = np.array([0, 0, al_share * du])
    move_al = (al_wz + shift - al_ref) @ lattice(a, c)
    move_n = (n_wz + shift - n_ref) @ lattice(a, c)
    dipole = Z * move_al.sum(axis=0) - Z * move_n.sum(axis=0)
    P_sum = dipole * E / (volume * ANG**2)
    assert np.allclose(P_sum, [0, 0, P], rtol=1e-8, atol=1e-10)
assert abs(P - 1.2) < 0.05

# ---- Quantum test model ----
site_gap, hop0, hop_length = 8.0, 3.0, 1.9     # eV, eV, angstrom
n_side, n_z, n_occ = 6, 60, 6
side = (np.arange(n_side) + 0.5) / n_side
kpts = np.array([[x, y, z] for x in side for y in side
                 for z in np.arange(n_z) / n_z])
bloch = np.exp(2j * np.pi * kpts @ images.T)
bloch_dk = bloch * (1j * images[:, 2])         # derivative by k_z times c


def hamiltonian(u, a_len=a, c_len=c, factors=bloch, onsite=True):
    al, n = sites(u)
    sep = (n[None, None] + images[:, None, None] - al[None, :, None])
    sep = sep @ lattice(a_len, c_len)
    dist = np.linalg.norm(sep, axis=3, keepdims=True)
    hop = hop0 * np.exp(1 - (dist / hop_length)**2) * sep / dist
    block = (factors @ hop.reshape(len(images), 12)).reshape(-1, 2, 6)
    h = np.zeros((len(kpts), 8, 8), complex)
    h[:, :2, 2:] = block
    h[:, 2:, :2] = np.conj(np.swapaxes(block, 1, 2))
    if onsite:
        h[:, [0, 1], [0, 1]] = site_gap
    return h


def orbital_heights(u):
    return np.array([0, 0.5] + [u] * 3 + [u + 0.5] * 3)


gaps = []


def solve(u, a_len=a, c_len=c):
    energy, vec = np.linalg.eigh(hamiltonian(u, a_len, c_len))
    gaps.append(energy[:, n_occ].min() - energy[:, n_occ - 1].max())
    return energy, vec


def berry_dipole(u, a_len=a, c_len=c):
    """Cell dipole divided by e*c; ion cores +3, twelve electrons."""
    _, vec = solve(u, a_len, c_len)
    occ = vec[:, :, :n_occ].reshape(n_side**2, n_z, 8, n_occ)
    step = np.exp(-2j * np.pi * orbital_heights(u) / n_z)
    overlap = (np.conj(np.swapaxes(occ, 2, 3))
               @ (step[:, None] * np.roll(occ, -1, axis=1)))
    loop = np.prod(np.linalg.det(overlap), axis=1)
    al, n = sites(u)
    ionic_centre = 3 * n[:, 2].sum()
    offset = -np.angle(loop * np.exp(2j * np.pi * ionic_centre)) / (2 * np.pi)
    assert np.max(np.abs(offset)) < 0.4        # no branch jump between strings
    cores = 3 * (al[:, 2].sum() + n[:, 2].sum())
    return cores - 2 * (ionic_centre + offset.mean())


def population_centre(u):
    _, vec = solve(u)
    weight = (np.abs(vec[:, :, :n_occ])**2).sum(axis=2).mean(axis=0)
    return weight @ orbital_heights(u)


def current_born_charge(u, h=1e-4):
    """Born charge from the adiabatic current, without Berry phases."""
    energy, vec = solve(u)
    v, w = vec[:, :, :n_occ], vec[:, :, n_occ:]
    dh_du = (hamiltonian(u + h) - hamiltonian(u - h)) / (2 * h)
    dh_dk = hamiltonian(u, factors=bloch_dk, onsite=False)
    vw = np.conj(np.swapaxes(v, 1, 2)) @ dh_du @ w
    wv = np.conj(np.swapaxes(w, 1, 2)) @ dh_dk @ v
    denom = (energy[:, :n_occ, None] - energy[:, None, n_occ:])**2
    flow = -2 * np.imag(vw * np.swapaxes(wv, 1, 2) / denom)
    centre_rate = flow.sum(axis=(1, 2)).mean()
    centre_rate += (population_centre(u + h) - population_centre(u - h)) / (2*h)
    return -(6 - 2 * centre_rate) / 2


d_wz, d_ref = berry_dipole(u_wz), berry_dipole(u_ref)
d_ref_other = berry_dipole(u_ref, 3.30, 4.20)
assert abs(d_ref - round(d_ref)) < 1e-6
assert abs(d_ref_other - d_ref) < 1e-6
nodes, weights = np.polynomial.legendre.leggauss(6)
u_nodes = u_wz + du * (nodes + 1) / 2
z_nodes = np.array([current_born_charge(u) for u in u_nodes])
z_average = weights @ z_nodes / 2
change_berry = d_wz - d_ref
change_current = 2 * z_average * du
# tolerance covers the finite k spacing of the Berry-phase strings
assert abs(change_berry - change_current) < 1e-3
z_wz, z_ref = current_born_charge(u_wz), current_born_charge(u_ref)
# opposite polarity must carry the opposite dipole change
d_flip = berry_dipole(1 - u_wz)
assert abs((d_flip - d_ref) + change_berry) < 1e-5
assert min(gaps) > 1.0

# ---- Branches and neglected effects ----
quantum = E * c / (volume * ANG**2)
folded = (P + quantum / 2) % quantum - quantum / 2
assert quantum / 2 < P < quantum and folded < 0
eps_r, field, breakdown = 10.0, 5.0, 10.0      # fields in MV/cm, rough
expansion, heating = 5e-6, 300.0               # 1/K, K, rough
MVCM = 1e8                                     # V/m
thermal = polarization(Z, du, a * (1 + expansion * heating)) - P
dielectric = const.epsilon_0 * (eps_r - 1) * field * MVCM
depolarizing = P / (const.epsilon_0 * eps_r) / MVCM
assert depolarizing > breakdown


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("a", a, "angstrom", 2)
show("c", c, "angstrom", 2)
show("u wurtzite", u_wz, digits=2)
show("u layered reference", u_ref, digits=2)
show("change of u", du, digits=2)
show("Born charge", Z, "e", 1)
show("cell volume", volume, "angstrom^3", 2)
show("basal area", volume / c, "angstrom^2", 3)
show("Al-N relative displacement", du * c, "angstrom", 4)
show("wurtzite axial bond", u_wz * c, "angstrom")
show("wurtzite basal bond", np.sqrt(a*a/3 + (du*c)**2), "angstrom")
show("wurtzite long axial distance", (1 - u_wz) * c, "angstrom")
show("reference in-plane bond", neighbour_distances(u_ref)[0], "angstrom")
show("reference axial distance", neighbour_distances(u_ref)[4], "angstrom")
show("cell dipole", 2 * Z * du * c, "e angstrom", 4)
show("P in atomic units", P * BOHR**2 / E, "e/bohr^2", 5)
show("P", P * TO_UC, "uC/cm2", 1)
show("P converted", P, "C/m2", 3)
show("formal quantum e*c/volume", quantum * TO_UC, "uC/cm2", 1)
show("half formal quantum", quantum * TO_UC / 2, "uC/cm2", 1)
show("electronic quantum, paired spins", 2*quantum*TO_UC, "uC/cm2", 1)
show("P wrongly folded", folded * TO_UC, "uC/cm2", 1)
show("ideal switching charge 2P", 2 * P * TO_UC, "uC/cm2", 1)
show("P change for Z +0.1", polarization(0.1, du, a)*TO_UC, "uC/cm2", 2)
show("P change for u +0.005", polarization(Z, -0.005, a)*TO_UC, "uC/cm2", 2)
show("P part from u minus 3/8", polarization(Z, 0.375-u_wz, a)*TO_UC,
     "uC/cm2", 2)
show("assumed expansion", expansion * 1e6, "1e-6/K", 1)
show("assumed heating", heating, "K", 0)
show("P change from a expansion", thermal * TO_UC, "uC/cm2", 2)
show("assumed relative permittivity", eps_r, digits=0)
show("applied field", field, "MV/cm", 1)
show("linear dielectric response", dielectric * TO_UC, "uC/cm2", 2)
show("uncompensated depolarizing field", depolarizing, "MV/cm", 0)
show("rough breakdown field", breakdown, "MV/cm", 0)
show("model site energy difference", site_gap, "eV", 1)
show("model hopping at its length", hop0, "eV", 1)
show("model hopping length", hop_length, "angstrom", 1)
show("model smallest gap on k mesh without Gamma", min(gaps), "eV", 2)
show("model reference dipole/(e*c)", d_ref, digits=5)
show("model reference, other a and c", d_ref_other, digits=5)
show("model dipole change, Berry phase", change_berry, "e*c", 5)
show("model dipole change, current", change_current, "e*c", 5)
show("model Born charge, wurtzite", z_wz, "e")
show("model Born charge, reference", z_ref, "e")
show("model Born charge, path average", z_average, "e")
show("model average/wurtzite minus 1", 100*(z_average/z_wz - 1), "%", 1)
print("success")
```

It prints:

```
a: 3.11 angstrom
c: 4.98 angstrom
u wurtzite: 0.38
u layered reference: 0.50
change of u: 0.12
Born charge: 2.6 e
cell volume: 41.71 angstrom^3
basal area: 8.376 angstrom^2
Al-N relative displacement: 0.5976 angstrom
wurtzite axial bond: 1.892 angstrom
wurtzite basal bond: 1.892 angstrom
wurtzite long axial distance: 3.088 angstrom
reference in-plane bond: 1.796 angstrom
reference axial distance: 2.490 angstrom
cell dipole: 3.1075 e angstrom
P in atomic units: 0.02086 e/bohr^2
P: 119.4 uC/cm2
P converted: 1.194 C/m2
formal quantum e*c/volume: 191.3 uC/cm2
half formal quantum: 95.6 uC/cm2
electronic quantum, paired spins: 382.6 uC/cm2
P wrongly folded: -71.9 uC/cm2
ideal switching charge 2P: 238.7 uC/cm2
P change for Z +0.1: 4.59 uC/cm2
P change for u +0.005: -4.97 uC/cm2
P part from u minus 3/8: -4.97 uC/cm2
assumed expansion: 5.0 1e-6/K
assumed heating: 300 K
P change from a expansion: -0.36 uC/cm2
assumed relative permittivity: 10
applied field: 5.0 MV/cm
linear dielectric response: 3.98 uC/cm2
uncompensated depolarizing field: 135 MV/cm
rough breakdown field: 10 MV/cm
model site energy difference: 8.0 eV
model hopping at its length: 3.0 eV
model hopping length: 1.9 angstrom
model smallest gap on k mesh without Gamma: 8.23 eV
model reference dipole/(e*c): -3.00000
model reference, other a and c: -3.00000
model dipole change, Berry phase: 0.72186 e*c
model dipole change, current: 0.72188 e*c
model Born charge, wurtzite: 3.138 e
model Born charge, reference: 2.963 e
model Born charge, path average: 3.008 e
model average/wurtzite minus 1: -4.1 %
success
```
